# Mean excitation energy from imaginary-frequency polarizability without explicit continuum states: test program

```python
"""
Mean excitation energy I of an atom from its polarizability alpha(i w):
  ln I = ln b - (1/N) Int_0^inf w [alpha(i w) - N/(w^2+b^2)] dw,  any b > 0,
where N ln I = Sum f_n ln w_n  (f_n oscillator strengths, w_n excitation energies).
For hydrogen alpha(i w) = (1 - Re G(w))/w^2, G a continued fraction obtained from
a square-integrable Laguerre basis of K functions; no continuum state enters.
Reference: the explicit hydrogen spectrum, and the full first-Born stopping number.
Atomic units inside; eV and cm^2 in the printed results where stated.
"""
import numpy as np
import sympy as sp
from math import factorial
from scipy import constants as const
from scipy.special import roots_genlaguerre, eval_genlaguerre

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_CM = const.physical_constants["Bohr radius"][0] * 100
MASS_RATIO = const.m_p / const.m_e


def gauss(n, lo, hi):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


# ---------- the algorithm ----------
def resolvent(omega, size):
    """First diagonal element of (D + i omega S)^-1 in a basis of given size."""
    omega = np.asarray(omega, dtype=float)
    g = np.zeros(omega.shape, dtype=complex)
    for k in range(size - 1, -1, -1):
        g = 1 / (k + 1 + 1j * omega * (k + 2)
                 + omega**2 * (k + 1) * (k + 4) / 4 * g)
    return g


def alpha_h(omega, size=1500):
    return (1 - resolvent(omega, size).real) / omega**2


def log_mean_energy(alpha, electrons=1.0, b=1.0, points=100):
    s, weight = gauss(points, 0, 1)
    omega = (s / (1 - s))**2
    jacobian = 2 * s / (1 - s)**3
    f = omega * (alpha(omega) / electrons - 1 / (omega**2 + b**2))
    return np.log(b) - np.sum(weight * jacobian * f)


# ---------- explicit hydrogen spectrum, reference only ----------
def strength_bound(n, q):
    """Generalized oscillator strength 1s -> all states of level n."""
    e, q2 = 1 - 1 / n**2, q**2                     # e in rydberg
    ratio = (q2 + (1 - 1 / n)**2) / (q2 + (1 + 1 / n)**2)
    return 256 / (3 * n**3) * e * (e + 3 * q2) / ((q2 - e)**2 + 4 * q2)**3 * ratio**n


def strength_free(k, q):
    """Generalized oscillator strength per unit electron wave number k."""
    e, q2 = 1 + k**2, q**2
    angle = np.arctan2(2 * k, q2 - k**2 + 1)
    return (2 * k * 128 / 3 * e * (e + 3 * q2) / ((q2 - e)**2 + 4 * q2)**3
            * np.exp(-2 * angle / k) / (1 - np.exp(-2 * np.pi / k)))


def spectrum(q):
    n = np.arange(2, 2001, dtype=float)
    fb = strength_bound(n, q)
    rest = fb[-1] * n[-1]**3 / (2 * (n[-1] + 0.5)**2)   # levels above the last n
    s, weight = gauss(400, 0, 1)
    k = s / (1 - s)
    ff = strength_free(k, q) * weight / (1 - s)**2
    energy = np.concatenate([(1 - 1 / n**2) / 2, [0.5], (1 + k**2) / 2])
    return energy, np.concatenate([fb, [rest], ff]), len(n) + 1


w_n, f_n, n_bound = spectrum(0.0)
assert abs(f_n.sum() - 1) < 1e-7
for q_test in (0.5, 2.0):                         # sum rule at finite momentum
    assert abs(spectrum(q_test)[1].sum() - 1) < 1e-6
ln_i_ref = np.sum(f_n * np.log(w_n))
second_moment = np.sum(f_n * w_n**2)
assert abs(second_moment - 4 / 3) < 1e-5

# ---------- basis: operator identity and matrices from their definitions ----------
r = sp.symbols("r", positive=True)
for k in range(4):
    phi = r**2 * sp.exp(-r) * sp.assoc_laguerre(k, 3, 2 * r)
    residual = -sp.diff(phi, r, 2) / 2 + phi / r**2 - phi / r + phi / 2 - (k + 1) * phi / r
    assert sp.simplify(sp.expand(residual * sp.exp(r))) == 0

small = 12
x, wx = roots_genlaguerre(40, 0)
rad = x / 2
basis = np.array([np.sqrt(16 * factorial(k) / factorial(k + 3)) * rad**2
                  * eval_genlaguerre(k, 3, x) for k in range(small)])
overlap = (basis * wx / 2) @ basis.T
inverse_r = (basis * wx / 2 / rad) @ basis.T
source = (basis * wx / 2) @ (2 / np.sqrt(3) * rad**2)
kk = np.arange(small)
side = -0.5 * np.sqrt((kk[:-1] + 1) * (kk[:-1] + 4))
assert np.allclose(inverse_r, np.eye(small), atol=1e-9)
assert np.allclose(overlap, np.diag(kk + 2.0) + np.diag(side, 1) + np.diag(side, -1), atol=1e-9)
diag = np.diag(kk + 1.0)
for om in (0.3, 3.0, 30.0):
    direct = 2 * (source @ np.linalg.solve(diag + 1j * om * overlap, source)).real
    assert abs(direct / alpha_h(np.array([om]), small)[0] - 1) < 1e-8
alpha_static = 2 * source @ np.linalg.solve(diag, source)
assert abs(alpha_static - np.sum(f_n / w_n**2)) < 1e-6

# ---------- polarizability against the explicit spectrum ----------
freqs = np.array([0.1, 1.0, 10.0, 100.0])
alpha_cf = alpha_h(freqs)
alpha_sum = np.array([np.sum(f_n / (w_n**2 + om**2)) for om in freqs])
assert np.allclose(alpha_cf, alpha_sum, rtol=1e-6)

# ---------- convergence rate of the continued fraction ----------
om = 100.0
exact_g = resolvent(np.array([om]), 1500)[0]
err_a, err_b = [abs(resolvent(np.array([om]), K)[0] - exact_g) for K in (40, 100)]
t_root = min(np.roots([1, -2 * (1 + 1 / (1j * om)), 1]), key=abs)
rate_measured = -np.log(err_b / err_a) / 60
rate_predicted = -2 * np.log(abs(t_root))
assert abs(rate_measured / rate_predicted - 1) < 0.1

# ---------- mean excitation energy ----------
ln_i = log_mean_energy(alpha_h)
assert abs(ln_i - ln_i_ref) < 1e-6
by_b = [log_mean_energy(alpha_h, b=b) for b in (0.3, 1.0, 3.0)]
assert max(by_b) - min(by_b) < 1e-7
mean_ev = np.exp(ln_i) * HARTREE

toy_w, toy_f = np.array([0.3, 2.0, 40.0]), np.array([0.5, 1.5, 1.0])
toy = log_mean_energy(lambda o: np.sum(toy_f[:, None] / (toy_w[:, None]**2 + o**2), axis=0),
                      electrons=3.0, points=300)
assert abs(toy - np.sum(toy_f * np.log(toy_w)) / 3) < 1e-8

sizes = (2, 5, 10, 20, 40)
i_sizes = [np.exp(log_mean_energy(lambda o, K=K: alpha_h(o, K))) * HARTREE for K in sizes]
assert abs(i_sizes[-1] / mean_ev - 1) < 1e-5
points_list = (5, 10, 20, 40)
i_points = [np.exp(log_mean_energy(alpha_h, points=p)) * HARTREE for p in points_list]
assert abs(i_points[-1] / mean_ev - 1) < 1e-5

cutoffs = (10.0, 100.0)
cut_values, cut_deficits = [], []
for cut in cutoffs:
    y, wy = gauss(120, 0, np.log1p(cut))
    o = np.expm1(y)
    value = np.log(cut) - np.sum(wy * np.exp(y) * o * alpha_h(o))
    deficit = ln_i - value
    assert abs(deficit - 0.5 * np.sum(f_n * np.log1p((w_n / cut)**2))) < 1e-6
    assert 0 < deficit < second_moment / (2 * cut**2)
    cut_values.append(np.exp(value) * HARTREE)
    cut_deficits.append(deficit)

fb, wb = f_n[:n_bound], w_n[:n_bound]
bound_only = np.exp(np.sum(fb * np.log(wb)) / fb.sum()) * HARTREE


# ---------- full first-Born stopping number of hydrogen ----------
def born_number(v, nq=600, nk=400):
    u, wu = gauss(nq, 0, 1)
    n = np.arange(2, 401, dtype=float)[:, None]
    low = (1 - 1 / n**2) / (2 * v)
    span = np.log((low + 60) / low)
    total = np.sum(strength_bound(n, low * np.exp(span * u)) * span * wu)
    k, wk = gauss(nk, 0, 2 * v + 30)
    k, wk = k[:, None], wk[:, None]
    low = (1 + k**2) / (2 * v)
    span = np.log((low + k + 60) / low)
    return total + np.sum(strength_free(k, low * np.exp(span * u)) * span * wu * wk)


energies_mev = (1.0, 4.0)
speed2 = np.array([2 * e * 1e6 / HARTREE / MASS_RATIO for e in energies_mev])
born = np.array([born_number(np.sqrt(v2)) for v2 in speed2])
finer = born_number(np.sqrt(speed2[1]), 900, 600)
assert abs(finer - born[1]) < 1e-5
bethe = np.log(2 * speed2) - ln_i
shell = bethe - born
assert 0 < shell[1] < shell[0] / 2.5
apparent = np.log(2 * speed2) - born
ln_i_stop = (speed2[1] * apparent[1] - speed2[0] * apparent[0]) / (speed2[1] - speed2[0])
assert abs(ln_i_stop - ln_i) < 5e-3

# ---------- worked example: 1 MeV proton in atomic hydrogen gas ----------
to_cgs = HARTREE * BOHR_CM**2 * 1e15
stop_bethe = 4 * np.pi / speed2[0] * bethe[0] * to_cgs
stop_born = 4 * np.pi / speed2[0] * born[0] * to_cgs
rest_ev = const.m_p * const.c**2 / const.e
gamma = 1 + 1e6 / rest_ev
v2_true = (1 - 1 / gamma**2) / const.fine_structure**2
rough_h2 = 19.0                                    # eV, rough size for the H2 molecule

print("HYDROGEN, imaginary-frequency method")
print(f"static polarizability = {alpha_static:.6f} a.u.")
for om, a, c in zip(freqs, alpha_cf, alpha_sum):
    print(f"alpha(i w), w = {om:g} a.u.: method {a:.7e}, spectrum {c:.7e} a.u.")
print(f"ln(I / hartree): method {ln_i:.8f}, explicit spectrum {ln_i_ref:.8f}")
print(f"I = {np.exp(ln_i):.6f} hartree = {mean_ev:.4f} eV")
print(f"spread of ln I over b = 0.3, 1, 3 hartree = {max(by_b) - min(by_b):.1e}")
for K, val in zip(sizes, i_sizes):
    print(f"basis size {K}: I = {val:.6f} eV")
for p, val in zip(points_list, i_points):
    print(f"quadrature points {p}: I = {val:.6f} eV")
for cut, val, d in zip(cutoffs, cut_values, cut_deficits):
    print(f"sharp cutoff {cut:g} hartree: I = {val:.5f} eV, deficit in ln I = {d:.3e},"
          f" bound {second_moment / (2 * cut**2):.3e}")
print(f"error decay per basis function at w = 100 a.u.: measured {rate_measured:.4f},"
      f" predicted {rate_predicted:.4f}")
print("EXPLICIT SPECTRUM (reference)")
print(f"total strength = {f_n.sum():.8f}, bound part = {fb.sum():.5f}")
print(f"sum of f w^2 = {second_moment:.5f} hartree^2")
print(f"I from bound levels alone = {bound_only:.3f} eV")
print(f"three-transition test, N = 3: ln I = {toy:.8f}")
print("STOPPING OF PROTONS IN ATOMIC HYDROGEN")
for e, v2, l0, lb, sh in zip(energies_mev, speed2, bethe, born, shell):
    print(f"{e:g} MeV: v = {np.sqrt(v2):.4f} a.u., ln(2v^2/I) = {l0:.5f}, full Born L = {lb:.5f},"
          f" difference = {sh:.5f}, times v^2 = {sh * v2:.3f}")
print(f"I recovered from Born stopping = {np.exp(ln_i_stop) * HARTREE:.3f} eV")
print(f"1 MeV cross-section with I = {stop_bethe:.4f} x 1e-15 eV cm^2/atom")
print(f"1 MeV cross-section, full Born = {stop_born:.4f} x 1e-15 eV cm^2/atom")
print("NEGLECTED EFFECTS AT 1 MeV")
print(f"shell correction = {-100 * shell[0] / bethe[0]:.2f} % of the cross-section")
print(f"beyond first Born, Bloch term only (Barkas term not included), scale (Z1/v)^2 = {1 / speed2[0]:.4f}, over L = "
      f"{100 / speed2[0] / bethe[0]:.2f} %")
print(f"relativistic change of v^2 = {100 * (v2_true / speed2[0] - 1):.3f} %")
print(f"finite nuclear mass, change of I = {100 * (1 / (1 + 1 / MASS_RATIO) - 1):.3f} %")
print(f"molecular binding (rough I of H2 = {rough_h2:.0f} eV): change of cross-section = "
      f"{-100 * np.log(rough_h2 / mean_ev) / bethe[0]:.1f} %")
print("every check passed")
```

Output:

```
HYDROGEN, imaginary-frequency method
static polarizability = 4.500000 a.u.
alpha(i w), w = 0.1 a.u.: method 4.2502983e+00, spectrum 4.2502983e+00 a.u.
alpha(i w), w = 1 a.u.: method 7.4244075e-01, spectrum 7.4244075e-01 a.u.
alpha(i w), w = 10 a.u.: method 9.9240922e-03, spectrum 9.9240922e-03 a.u.
alpha(i w), w = 100 a.u.: method 9.9988981e-05, spectrum 9.9988981e-05 a.u.
ln(I / hartree): method -0.59616537, explicit spectrum -0.59616537
I = 0.550920 hartree = 14.9913 eV
spread of ln I over b = 0.3, 1, 3 hartree = 4.4e-16
basis size 2: I = 14.772613 eV
basis size 5: I = 14.982368 eV
basis size 10: I = 14.990795 eV
basis size 20: I = 14.991279 eV
basis size 40: I = 14.991301 eV
quadrature points 5: I = 14.513347 eV
quadrature points 10: I = 14.981819 eV
quadrature points 20: I = 14.991298 eV
quadrature points 40: I = 14.991301 eV
sharp cutoff 10 hartree: I = 14.92791 eV, deficit in ln I = 4.238e-03, bound 6.667e-03
sharp cutoff 100 hartree: I = 14.99044 eV, deficit in ln I = 5.720e-05, bound 6.667e-05
error decay per basis function at w = 100 a.u.: measured 0.2010, predicted 0.2002
EXPLICIT SPECTRUM (reference)
total strength = 1.00000000, bound part = 0.56500
sum of f w^2 = 1.33333 hartree^2
I from bound levels alone = 10.772 eV
three-transition test, N = 3: ln I = 1.37553794
STOPPING OF PROTONS IN ATOMIC HYDROGEN
1 MeV: v = 6.3268 a.u., ln(2v^2/I) = 4.97891, full Born L = 4.95202, difference = 0.02689, times v^2 = 1.076
4 MeV: v = 12.6536 a.u., ln(2v^2/I) = 6.36520, full Born L = 6.35879, difference = 0.00641, times v^2 = 1.026
I recovered from Born stopping = 14.985 eV
1 MeV cross-section with I = 1.1910 x 1e-15 eV cm^2/atom
1 MeV cross-section, full Born = 1.1846 x 1e-15 eV cm^2/atom
NEGLECTED EFFECTS AT 1 MeV
shell correction = -0.54 % of the cross-section
beyond first Born, Bloch term only (Barkas term not included), scale (Z1/v)^2 = 0.0250, over L = 0.50 %
relativistic change of v^2 = -0.160 %
finite nuclear mass, change of I = -0.054 %
molecular binding (rough I of H2 = 19 eV): change of cross-section = -4.8 %
every check passed
```
